# The Low-Frequency Gap of a Periodic Amorphous-Silicon Cell: a program that tests the result

```python
"""
Result under test: in a periodic cube of side L, a Gamma-point calculation
has its lowest propagating transverse modes near f_edge = c_T / L.
  c_T : transverse sound speed, sqrt(relaxed shear modulus / density)
  k0  : smallest nonzero wavevector, 2 pi / L
  tau : energy lifetime of a vibrational mode
The test solid is a disordered spring network with unit mass and unit mean
spacing. Its sound speed comes from static shear, its modes from
diagonalization. It tests the argument and does not model silicon bonding.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh, solve
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csr_matrix, diags


def build_network(n, rng):
    """Periodic n*n*n network with random positions and random springs."""
    sites = np.array(list(np.ndindex(n, n, n)))
    positions = sites + rng.uniform(-0.15, 0.15, sites.shape)
    steps = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
             (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]
    first, second, wraps, vectors = [], [], [], []
    for step in steps:
        target = sites + np.array(step)
        wrap = target // n
        home = target % n
        j = (home[:, 0] * n + home[:, 1]) * n + home[:, 2]
        first.append(np.arange(n**3))
        second.append(j)
        wraps.append(wrap)
        vectors.append(positions[j] + n * wrap - positions)
    vectors = np.concatenate(vectors)
    units = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    springs = rng.uniform(0.5, 1.5, len(vectors))
    return dict(n=n, positions=positions, i=np.concatenate(first),
                j=np.concatenate(second), wrap=np.concatenate(wraps),
                vectors=vectors, units=units, springs=springs)


def extension_matrix(net, twist=0.0):
    """Bond extensions per displacement; Bloch phase 2 pi twist along x."""
    count = len(net["springs"])
    if twist == 0.0:
        phase = np.ones(count)
    else:
        phase = np.exp(2j * np.pi * twist * net["wrap"][:, 0])
    rows = np.repeat(np.arange(count), 3)
    cols_i = (3 * net["i"][:, None] + np.arange(3)).ravel()
    cols_j = (3 * net["j"][:, None] + np.arange(3)).ravel()
    values = np.concatenate([-net["units"].ravel(),
                             (net["units"] * phase[:, None]).ravel()])
    return csr_matrix((values, (np.concatenate([rows, rows]),
                                np.concatenate([cols_i, cols_j]))),
                      shape=(count, 3 * net["n"]**3))


def dynamical_matrix(net, twist=0.0):
    ext = extension_matrix(net, twist)
    return (ext.conj().T @ diags(net["springs"]) @ ext).toarray()


def relaxed_shear_moduli(net, matrix):
    """Moduli for yz, xz, xy shear with all internal positions relaxed."""
    ext = extension_matrix(net)
    moduli = []
    for a, b in [(1, 2), (0, 2), (0, 1)]:
        affine = net["vectors"][:, a] * net["units"][:, b]
        force = ext.T @ (net["springs"] * affine)
        # One site is held fixed to remove the rigid translations.
        response = solve(matrix[3:, 3:], force[3:], assume_a="pos")
        energy = affine @ (net["springs"] * affine) - force[3:] @ response
        moduli.append(energy / net["n"]**3)
    return np.array(moduli)


def lowest_modes(matrix, count):
    squares, vectors = eigh(matrix, subset_by_index=[0, count - 1])
    return np.sqrt(np.maximum(squares, 0.0)) / (2 * np.pi), vectors


def rms(values):
    return np.sqrt(np.mean(np.asarray(values)**2))


# ---- Disordered network: static sound speed against computed modes ----
rng = np.random.default_rng(12)
network_results = {}
for n in (4, 7):
    net = build_network(n, rng)
    matrix = dynamical_matrix(net)
    moduli = relaxed_shear_moduli(net, matrix)
    speed = np.sqrt(moduli.mean())          # density is one
    freqs, vectors = lowest_modes(matrix, 16)
    network_results[n] = (freqs / (speed / n), speed)
ratios, network_speed = network_results[7]
ratios_small = network_results[4][0]
group = rms(ratios[3:15])
group_small = rms(ratios_small[3:15])

assert np.all(ratios[:3] < 1e-4)            # three rigid translations
assert ratios[3] > 0.85                     # empty range below the edge
assert ratios[15] / ratios[14] > 1.15       # twelve modes, then a gap
# Seven sites per wavelength leave a few per cent of lattice dispersion.
assert abs(group - 1) < 0.08
assert abs(group - 1) < abs(group_small - 1)

# Share of the twelve modes made of transverse plane waves with |k| = k0.
waves = []
for axis in range(3):
    angle = 2 * np.pi * net["positions"][:, axis] / net["n"]
    for polarization in range(3):
        if polarization != axis:
            for shape in (np.cos(angle), np.sin(angle)):
                field = np.zeros((net["n"]**3, 3))
                field[:, polarization] = shape
                waves.append(field.ravel())
basis, _ = np.linalg.qr(np.array(waves).T)
wave_share = np.mean(np.sum((basis.T @ vectors[:, 3:15])**2, axis=0))
assert wave_share > 0.8

# A Bloch phase across the same cell must bring back the missing waves.
twist = 0.25
twisted, _ = lowest_modes(dynamical_matrix(net, twist), 2)
speed_along_x = np.sqrt((moduli[1] + moduli[2]) / 2)
twisted_ratio = rms(twisted) / (speed_along_x / net["n"])
assert abs(twisted_ratio / twist - 1) < 0.02

# ---- Amorphous-silicon example ----
side = 4.4e-9
c_t = 3700.0
c_l = 8000.0
density = 2300.0
band_top = 5.0e12
speed_error = 200.0
k0 = 2 * np.pi / side
f_edge = c_t * k0 / (2 * np.pi)
assert abs(f_edge / 1e12 - 0.84) < 0.005    # the value claimed in the topic
atom_mass = 28.085 * const.atomic_mass
atoms = density * side**3 / atom_mass
target_f = 0.1e12
target_side = c_t / target_f
target_atoms = density * target_side**3 / atom_mass

# Modes below the edge per cell volume, counted in a cell 20 times as wide.
factor = 20
line = np.arange(-factor, factor + 1)
nx, ny, nz = np.meshgrid(line, line, line, indexing="ij")
inside = np.count_nonzero(nx**2 + ny**2 + nz**2 < factor**2) - 1
counted = 2 * inside / factor**3
continuum = 8 * np.pi / 3
assert abs(counted / continuum - 1) < 0.02  # surface error of the count

# Size of dispersion, with a sine-shaped transverse branch.
f_curved = band_top * np.sin(f_edge / band_top)
curvature_loss = 1 - f_curved / f_edge

# Lifetime broadening: transform of a decaying vibration at half width.
times = np.linspace(0, 60, 20001)           # in units of tau
decay = np.exp(-times / 2)
peak_power = simpson(decay, x=times)**2
half_width = 0.5                            # angular frequency times tau
side_power = (simpson(decay * np.cos(half_width * times), x=times)**2
              + simpson(decay * np.sin(half_width * times), x=times)**2)
assert abs(side_power / peak_power - 0.5) < 1e-5

# Heat carried below the edge, with tau proportional to 1/frequency^2.
temperature = 300.0
lifetimes = np.array([2e-12, 5e-12, 10e-12])
widths = 1 / (2 * np.pi * lifetimes)
kappas = const.k * c_t**2 * lifetimes * k0**3 / (3 * np.pi**2)


def kappa_integrand(s, tau_edge):
    """Mode sum at k = s*k0 with the quantum heat capacity."""
    k = s * k0
    x = const.hbar * c_t * k / (const.k * temperature)
    heat = const.k * (x / 2 / np.sinh(x / 2))**2
    states = 2 * 4 * np.pi * k**2 / (2 * np.pi)**3
    return states * heat * c_t**2 * (tau_edge / s**2) / 3 * k0


kappa_quantum = np.array([quad(kappa_integrand, 1e-9, 1, args=(tau,))[0]
                          for tau in lifetimes])
assert np.all(np.abs(kappa_quantum / kappas - 1) < 0.005)

# Temperature at which the heat-capacity integrand peaks at the edge.
x_peak = brentq(lambda x: x / np.tanh(x / 2) - 4, 1, 10)
direct = minimize_scalar(lambda x: -x**4 / np.sinh(x / 2)**2,
                         bounds=(1, 10), method="bounded")
assert abs(direct.x - x_peak) < 1e-3
t_cross = const.h * f_edge / (const.k * x_peak)

print("DISORDERED NETWORK (unit mass, unit mean spacing)")
print(f"Cell side, larger network: {net['n']} spacings")
print(f"Static transverse speed: {network_speed:.4f} model units")
print(f"Lowest nonzero mode / (c_T/L): {ratios[3]:.4f}")
print(f"Highest of twelve / (c_T/L): {ratios[14]:.4f}")
print(f"Rms of twelve / (c_T/L): {group:.4f}")
print(f"Next mode / (c_T/L): {ratios[15]:.4f}")
print(f"Rms of twelve, side 4 spacings / (c_T/L): {group_small:.4f}")
print(f"Transverse plane-wave share of twelve: {wave_share:.4f}")
print(f"Bloch phase / (2 pi): {twist:.2f}")
print(f"Lowest pair with that phase / (c_T/L): {twisted_ratio:.4f}")
print("AMORPHOUS SILICON")
print(f"Cell side: {side*1e9:.1f} nm")
print(f"Transverse speed: {c_t:.0f} m/s")
print(f"Smallest nonzero wavevector: {k0*1e-9:.3f} 1/nm")
print(f"Transverse edge: {f_edge*1e-12:.3f} THz")
print(f"Transverse edge energy: {const.h*f_edge/const.e*1e3:.2f} meV")
print(f"Longitudinal speed, rough input: {c_l:.0f} m/s")
print(f"Longitudinal edge: {c_l/side*1e-12:.2f} THz")
print(f"Density, rough input: {density/1000:.1f} g/cm3")
print(f"Atoms in cell: {atoms:.0f}")
print(f"Continuum transverse modes below edge per cell: {continuum:.2f}")
print(f"Same, explicit count in 20-fold wider cell: {counted:.2f}")
print(f"Target lower frequency: {target_f*1e-12:.1f} THz")
print(f"Cell side for target: {target_side*1e9:.0f} nm")
print(f"Atoms for target: {target_atoms:.2e}")
print("NEGLECTED EFFECTS AND CONSEQUENCES")
print(f"Transverse band top, rough input: {band_top*1e-12:.1f} THz")
print(f"Lowering by dispersion: {100*curvature_loss:.2f} percent")
print(f"Speed uncertainty, rough input: {speed_error:.0f} m/s")
print(f"Edge shift from it: {speed_error/side*1e-12:.3f} THz")
print(f"Temperature for heat conduction: {temperature:.0f} K")
for tau, width, kappa in zip(lifetimes, widths, kappas):
    print(f"Assumed lifetime at edge: {tau*1e12:.0f} ps")
    print(f"  Mean free path: {c_t*tau*1e9:.1f} nm")
    print(f"  Full linewidth: {width*1e-12:.3f} THz")
    print(f"  Conductivity below edge: {kappa:.3f} W/(m K)")
print(f"Heat-capacity peak h f/(k_B T): {x_peak:.3f}")
print(f"Temperature with peak at edge: {t_cross:.1f} K")
print("checks complete")
```

It prints:

```
DISORDERED NETWORK (unit mass, unit mean spacing)
Cell side, larger network: 7 spacings
Static transverse speed: 0.9846 model units
Lowest nonzero mode / (c_T/L): 0.9439
Highest of twelve / (c_T/L): 0.9802
Rms of twelve / (c_T/L): 0.9638
Next mode / (c_T/L): 1.3159
Rms of twelve, side 4 spacings / (c_T/L): 0.8943
Transverse plane-wave share of twelve: 0.9853
Bloch phase / (2 pi): 0.25
Lowest pair with that phase / (c_T/L): 0.2494
AMORPHOUS SILICON
Cell side: 4.4 nm
Transverse speed: 3700 m/s
Smallest nonzero wavevector: 1.428 1/nm
Transverse edge: 0.841 THz
Transverse edge energy: 3.48 meV
Longitudinal speed, rough input: 8000 m/s
Longitudinal edge: 1.82 THz
Density, rough input: 2.3 g/cm3
Atoms in cell: 4201
Continuum transverse modes below edge per cell: 8.38
Same, explicit count in 20-fold wider cell: 8.34
Target lower frequency: 0.1 THz
Cell side for target: 37 nm
Atoms for target: 2.50e+06
NEGLECTED EFFECTS AND CONSEQUENCES
Transverse band top, rough input: 5.0 THz
Lowering by dispersion: 0.47 percent
Speed uncertainty, rough input: 200 m/s
Edge shift from it: 0.045 THz
Temperature for heat conduction: 300 K
Assumed lifetime at edge: 2 ps
  Mean free path: 7.4 nm
  Full linewidth: 0.080 THz
  Conductivity below edge: 0.037 W/(m K)
Assumed lifetime at edge: 5 ps
  Mean free path: 18.5 nm
  Full linewidth: 0.032 THz
  Conductivity below edge: 0.093 W/(m K)
Assumed lifetime at edge: 10 ps
  Mean free path: 37.0 nm
  Full linewidth: 0.016 THz
  Conductivity below edge: 0.186 W/(m K)
Heat-capacity peak h f/(k_B T): 3.830
Temperature with peak at edge: 10.5 K
checks complete
```
